**Cumulant inversion for kick-out diffusion of a marker layer**

The program recovers the kick-out rate g and the mean absolute depth displacement per event λ from the growth of the second and fourth cumulants, Δκ₂ and Δκ₄: λ² = Δκ₄/(12Δκ₂) and gt = 6(Δκ₂)²/Δκ₄, where t is the anneal time. It asserts the exponential jump law by quadrature, the cumulants through order eight by explicit Poisson sums, and the first-order lifetime bias by a matrix exponential of the two-state moment equations. It also asserts the counting-noise formulas against raw moments. Random walks built from waiting times, mobile lifetimes and Gaussian displacements test the mean results of the plain and windowed inversions, and the predicted scatter of the plain one. For an input of λ = 10 nm and gt = 1, both inversions recover the inputs on average within their statistical errors. When a detection floor cuts the profile at about five migration lengths, the plain inversion gives 5.96 nm and 2.17 instead, while the windowed inversion removes this bias. The output also lists windowed results with a background or dose error, and the first-order bias from a finite mobile lifetime. For hole density and surface distance it gives only a peak ratio under local charge neutrality and the fraction of atoms ending beyond the surface plane, not the shifts in the recovered values. These shifts can matter: at the assumed intrinsic density, a kick-out rate proportional to the hole density raises the recovered gt by about 3%, more than the predicted counting scatter of 2.2% for the plain inversion.

## Numerical verification

```python
# Kick-out diffusion of a dopant marker layer: inversion of cumulants.
# Result under test: with dk2, dk4 the growth of the second and fourth cumulants,
#   lam^2 = dk4 / (12 dk2),   theta = 6 dk2^2 / dk4,   g = theta / t.
# Symbols: g kick-out rate per dopant, t anneal time, theta = g t mean event number,
#   lam mean absolute depth displacement per event, r return rate of the mobile state,
#   D_m mobile diffusivity (lam^2 = D_m / r), sigma0 initial layer width.
# A detection floor limits the usable depth to |x| < L; a windowed inversion treats it.
import math
import numpy as np
from scipy.integrate import quad, simpson
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar, root

rng = np.random.default_rng(20240)

# Inputs (nm and s unless the name says otherwise)
lam, g, t, sigma0 = 10.0, 1.0e-4, 1.0e4, 3.0
return_rate = 100.0
n_atoms, n_repeats = 200_000, 150
dose_cm2, floor_cm3, ni_cm3, surface_depth = 2.0e11, 1.0e15, 2.0e18, 150.0
background_error, dose_error = 0.05, 0.02
theta = g * t


def invert(dk2, dk4):
    """Event number and migration length from cumulant growth."""
    return 6 * dk2**2 / dk4, math.sqrt(dk4 / (12 * dk2))


# --- Jump law: Gaussian spreading averaged over exponential lifetimes ---
def lifetime_average(x):
    f = lambda u: math.exp(-u - x * x / (4 * u)) / math.sqrt(4 * math.pi * u)
    return quad(f, 0, 1, epsabs=1e-12)[0] + quad(f, 1, np.inf, epsabs=1e-12)[0]


for x in (0.5, 1.7, 4.0):
    assert abs(lifetime_average(x) - 0.5 * math.exp(-x)) < 1e-8
mean_abs = 2 * quad(lambda x: x * lifetime_average(x), 0, 40, epsabs=1e-8)[0]
assert abs(mean_abs - 1) < 1e-6


# --- Cumulants through order eight from explicit sums over event number ---
def poisson_moments(th):
    """Raw moments 2,4,6,8 for lam = 1; total mobile time is a gamma variable."""
    moments = np.zeros(4)
    weight = math.exp(-th)
    for n in range(1, 120):
        weight *= th / n
        for m in range(1, 5):
            time_moment = math.prod(range(n, n + m))
            moments[m - 1] += (weight * math.factorial(2 * m)
                               / math.factorial(m) * time_moment)
    return moments


def cumulants_from_moments(m):
    m2, m4, m6, m8 = m
    return np.array([m2, m4 - 3 * m2**2, m6 - 15 * m4 * m2 + 30 * m2**3,
                     m8 - 28 * m6 * m2 - 35 * m4**2 + 420 * m4 * m2**2 - 630 * m2**4])


def moments_from_cumulants(c):
    c2, c4, c6, c8 = c
    return np.array([c2, c4 + 3 * c2**2, c6 + 15 * c4 * c2 + 15 * c2**3,
                     c8 + 28 * c6 * c2 + 35 * c4**2 + 210 * c4 * c2**2 + 105 * c2**4])


factorials = np.array([math.factorial(2 * m) for m in range(1, 5)], dtype=float)
for th in (0.3, 1.0, 6.0):
    assert np.allclose(cumulants_from_moments(poisson_moments(th)),
                       th * factorials, rtol=1e-7)


# --- Counting noise: linear response of sample cumulants to each atom ---
def sampling_covariance(m):
    """Covariance of sample (k2, k4), times the number of atoms."""
    m2, m4, m6, m8 = m
    v22 = m4 - m2**2
    v24 = m6 - m2 * m4 - 6 * m2 * v22
    v44 = m8 - m4**2 - 12 * m2 * (m6 - m2 * m4) + 36 * m2**2 * v22
    return np.array([[v22, v24], [v24, v44]])


def log_variances(covariance, dk2, dk4):
    grad_theta = np.array([2 / dk2, -1 / dk4])
    grad_lam = np.array([-0.5 / dk2, 0.5 / dk4])
    return (grad_theta @ covariance @ grad_theta, grad_lam @ covariance @ grad_lam)


def noise_theta(th):
    return 34 / th + 50 + 12 * th + 2 * th**2 / 3


def noise_lam(th):
    return (46 / th + 60 + 12 * th + 2 * th**2 / 3) / 4


for th in (0.3, 1.0, 6.0):
    direct = log_variances(sampling_covariance(poisson_moments(th)), 2 * th, 24 * th)
    assert np.allclose(direct, (noise_theta(th), noise_lam(th)), rtol=1e-7)
best_theta = minimize_scalar(noise_theta, bounds=(0.1, 20), method="bounded").x
best_lam = minimize_scalar(noise_lam, bounds=(0.1, 20), method="bounded").x


# --- Finite mobile lifetime: exact moment equations of the two-state model ---
def two_state_cumulants(th, rt):
    """Units lam = t = 1; states are site and mobile moments of order 0, 2, 4."""
    a = np.zeros((6, 6))
    for block, order in enumerate((0, 2, 4)):
        s, m = 2 * block, 2 * block + 1
        a[s, s], a[s, m], a[m, s], a[m, m] = -th, rt, th, -rt
        if order:
            a[m, m - 2] = rt * order * (order - 1)
    final = expm(a)[:, 0]
    m2, m4 = final[2] + final[3], final[4] + final[5]
    return m2, m4 - 3 * m2**2


test_rt = 1.0e4
for th in (0.5, 1.0, 3.0):
    th_found, lam_found = invert(*two_state_cumulants(th, test_rt))
    assert abs((th_found / th - 1) / (th / test_rt) - 1) < 0.01
    assert abs((lam_found - 1) / (-(1 + 2 * th) / (2 * test_rt)) - 1) < 0.01
rt = return_rate * t
lifetime_bias_lam = -(1 + 2 * theta) / (2 * rt)
lifetime_bias_theta = theta / rt

# --- Model profile by Fourier inversion, and its moments inside the window ---
k_step = 0.005
k = np.arange(0, 3.0 + k_step / 2, k_step)
k_weight = np.full(k.size, k_step)
k_weight[0] *= 0.5


def characteristic(th, length, var0):
    q = (k * length) ** 2
    return np.exp(-th * q / (1 + q) - 0.5 * var0 * k**2)


def density(x):
    phi = characteristic(theta, lam, sigma0**2)
    return np.cos(np.outer(np.atleast_1d(x), k)) @ (k_weight * phi) / math.pi


floor_density = floor_cm3 / dose_cm2 * 1e-7
L = brentq(lambda x: density(x)[0] - floor_density, 10, 150)
x_grid = np.linspace(0, L, 401)
cosines = np.cos(np.outer(k, x_grid))
window_kernel = np.array([2 / math.pi * k_weight * simpson(cosines * x_grid**n, x=x_grid)
                          for n in (0, 2, 4)])


def window_moments(th, length, var0):
    return window_kernel @ characteristic(th, length, var0)


def plain_from_window(w, var0):
    """Plain cumulant inversion applied, wrongly, to a truncated profile."""
    c2 = w[1] / w[0]
    return invert(c2 - var0, w[2] / w[0] - 3 * c2**2)


def invert_window(w, var0):
    """Match second and fourth window moments, normalized by the total dose."""
    start = np.log(plain_from_window(w, var0))

    def mismatch(p):
        model = window_moments(math.exp(p[0]), math.exp(p[1]), var0)
        return np.log(model[1:] / w[1:])

    solution = root(mismatch, start, tol=1e-10)
    assert np.max(np.abs(mismatch(solution.x))) < 1e-7
    return np.exp(solution.x)


# --- Random walks: waiting times, mobile lifetimes, Gaussian displacements ---
def random_walk(n):
    x = sigma0 * rng.standard_normal(n)
    clock = rng.exponential(1 / g, n)
    active = np.flatnonzero(clock < t)
    mobile_diffusivity = lam**2 * return_rate
    while active.size:
        life = rng.exponential(1 / return_rate, active.size)
        x[active] += (np.sqrt(2 * mobile_diffusivity * life)
                      * rng.standard_normal(active.size))
        clock[active] += rng.exponential(1 / g, active.size)
        active = active[clock[active] < t]
    return x


def sample_cumulants(x):
    square = (x - x.mean()) ** 2
    k2 = square.mean()
    return k2, (square * square).mean() - 3 * k2**2


full, windowed, window_data = [], [], []
for repeat in range(n_repeats):
    before = sample_cumulants(sigma0 * rng.standard_normal(n_atoms))
    x = random_walk(n_atoms)
    after = sample_cumulants(x)
    full.append(invert(after[0] - before[0], after[1] - before[1]))
    inside = x[np.abs(x) < L] ** 2
    w = np.array([inside.size, inside.sum(), (inside * inside).sum()]) / n_atoms
    window_data.append(w)
    windowed.append(invert_window(w, before[0]))
    if repeat == 0:
        first_before, first_after = before, after
full, windowed = np.array(full), np.array(windowed)
truth = np.array([theta, lam])

for results in (full, windowed):
    standard_error = results.std(axis=0, ddof=1) / math.sqrt(n_repeats)
    assert np.all(np.abs(results.mean(axis=0) - truth) < 5 * standard_error)

event_cumulants = theta * factorials * lam ** np.array([2, 4, 6, 8])
layer_cumulants = np.array([sigma0**2, 0, 0, 0])
covariance = (sampling_covariance(moments_from_cumulants(event_cumulants + layer_cumulants))
              + sampling_covariance(moments_from_cumulants(layer_cumulants))) / n_atoms
predicted = np.sqrt(log_variances(covariance, *event_cumulants[:2]))
observed = full.std(axis=0, ddof=1) / truth
observed_window = windowed.std(axis=0, ddof=1) / truth
assert np.all(np.abs(observed / predicted - 1) < 0.25)

exact_window = window_moments(theta, lam, sigma0**2)
pooled = np.mean(window_data, axis=0)
fraction_error = math.sqrt(pooled[0] * (1 - pooled[0]) / (n_atoms * n_repeats))
assert abs(pooled[0] - exact_window[0]) < 5 * fraction_error
plain_biased = plain_from_window(exact_window, sigma0**2)
assert np.allclose(plain_from_window(pooled, sigma0**2), plain_biased, rtol=0.01)

# --- Neglected effects: indicators for holes and surface, shifts for background and dose ---
peak_cm3 = dose_cm2 / (math.sqrt(2 * math.pi) * sigma0 * 1e-7)
half_ratio = peak_cm3 / (2 * ni_cm3)
hole_ratio = half_ratio + math.sqrt(1 + half_ratio**2)
tail_grid = np.linspace(surface_depth, 500, 1001)
beyond_surface = simpson(density(tail_grid), x=tail_grid)
extra = background_error * floor_density
shifted = exact_window + np.array([2 * extra * L, 2 * extra * L**3 / 3,
                                   2 * extra * L**5 / 5])
background_result = invert_window(shifted, sigma0**2)
dose_result = invert_window(exact_window * (1 + dose_error), sigma0**2)

print(f"Input migration length: {lam:.1f} nm")
print(f"Input kick-out rate: {g:.2e} s^-1; anneal time: {t:.2e} s")
print(f"Input mean event number: {theta:.3f}; initial sigma: {sigma0:.1f} nm")
print(f"Atoms per profile: {n_atoms}; repeated measurements: {n_repeats}")
print(f"Ideal growth of k2: {event_cumulants[0]:.1f} nm^2")
print(f"Ideal growth of k4: {event_cumulants[1]:.0f} nm^4")
print(f"First run, as-grown k2: {first_before[0]:.3f} nm^2, k4: {first_before[1]:.2f} nm^4")
print(f"First run, annealed k2: {first_after[0]:.2f} nm^2, k4: {first_after[1]:.0f} nm^4")
print(f"First run, growth of k2: {first_after[0] - first_before[0]:.2f} nm^2")
print(f"First run, growth of k4: {first_after[1] - first_before[1]:.0f} nm^4")
print(f"First run, event number: {full[0, 0]:.4f}; length: {full[0, 1]:.3f} nm")
print(f"First run, kick-out rate: {full[0, 0] / t:.3e} s^-1 = {full[0, 0] / t * 3600:.3f} per hour")
D_first = full[0, 0] / t * full[0, 1] ** 2
print(f"First run, diffusivity: {D_first:.3e} nm^2/s = {D_first * 1e-14:.3e} cm^2/s")
print(f"Mean of repeats, full profile: theta {full[:, 0].mean():.4f}, length {full[:, 1].mean():.3f} nm")
print(f"Predicted scatter: theta {100 * predicted[0]:.2f} %, length {100 * predicted[1]:.2f} %")
print(f"Observed scatter: theta {100 * observed[0]:.2f} %, length {100 * observed[1]:.2f} %")
print(f"Best event number for theta: {best_theta:.2f}; for length: {best_lam:.2f}")
for th in (0.1, 1.0, 10.0, 100.0):
    e1, e2 = np.sqrt(np.array([noise_theta(th), noise_lam(th)]) / n_atoms)
    print(f"Ideal-delta noise at theta {th:g}: theta {100 * e1:.2f} %, length {100 * e2:.2f} %")
print(f"Dose: {dose_cm2:.1e} cm^-2; detection floor: {floor_cm3:.1e} cm^-3")
print(f"Window half-width L: {L:.2f} nm = {L / lam:.2f} migration lengths")
print(f"Fraction of atoms in window: {exact_window[0]:.5f} (walks: {pooled[0]:.5f})")
m4_total = moments_from_cumulants(event_cumulants + layer_cumulants)[1]
print(f"Fraction of fourth moment in window: {exact_window[2] / m4_total:.3f}")
print(f"Exact window moments: M2 {exact_window[1]:.2f} nm^2, M4 {exact_window[2]:.0f} nm^4")
print(f"Plain inversion of cut profile: theta {plain_biased[0]:.3f}, length {plain_biased[1]:.3f} nm")
print(f"First run, windowed inversion: theta {windowed[0, 0]:.4f}, length {windowed[0, 1]:.3f} nm")
print(f"Mean of repeats, windowed: theta {windowed[:, 0].mean():.4f}, length {windowed[:, 1].mean():.3f} nm")
print(f"Windowed scatter: theta {100 * observed_window[0]:.2f} %, length {100 * observed_window[1]:.2f} %")
print(f"Mobile return rate: {return_rate:.1f} s^-1; rate times anneal time: {rt:.1e}")
print(f"Lifetime bias, relative: theta {lifetime_bias_theta:.1e}, length {lifetime_bias_lam:.1e}")
print(f"Initial peak: {peak_cm3:.2e} cm^-3; assumed intrinsic density: {ni_cm3:.1e} cm^-3")
print(f"Upper bound (local neutrality) on hole density over intrinsic density at initial peak: {hole_ratio:.3f}")
print(f"Layer depth: {surface_depth:.0f} nm; fraction ending beyond surface plane: {beyond_surface:.1e}")
print(f"Background error of {100 * background_error:.0f} % of floor: theta {background_result[0]:.4f}, length {background_result[1]:.3f} nm")
print(f"Dose error of {100 * dose_error:.0f} %: theta {dose_result[0]:.4f}, length {dose_result[1]:.3f} nm")
print("ALL CHECKS PASSED")
```

Printed output:

```
Input migration length: 10.0 nm
Input kick-out rate: 1.00e-04 s^-1; anneal time: 1.00e+04 s
Input mean event number: 1.000; initial sigma: 3.0 nm
Atoms per profile: 200000; repeated measurements: 150
Ideal growth of k2: 200.0 nm^2
Ideal growth of k4: 240000 nm^4
First run, as-grown k2: 8.980 nm^2, k4: -1.24 nm^4
First run, annealed k2: 209.74 nm^2, k4: 246696 nm^4
First run, growth of k2: 200.76 nm^2
First run, growth of k4: 246698 nm^4
First run, event number: 0.9802; length: 10.119 nm
First run, kick-out rate: 9.802e-05 s^-1 = 0.353 per hour
First run, diffusivity: 1.004e-02 nm^2/s = 1.004e-16 cm^2/s
Mean of repeats, full profile: theta 0.9992, length 10.004 nm
Predicted scatter: theta 2.22 %, length 1.23 %
Observed scatter: theta 2.35 %, length 1.34 %
Best event number for theta: 1.55; for length: 1.79
Ideal-delta noise at theta 0.1: theta 4.42 %, length 2.55 %
Ideal-delta noise at theta 1: theta 2.20 %, length 1.22 %
Ideal-delta noise at theta 10: theta 3.46 %, length 1.77 %
Ideal-delta noise at theta 100: theta 19.90 %, length 9.95 %
Dose: 2.0e+11 cm^-2; detection floor: 1.0e+15 cm^-3
Window half-width L: 49.66 nm = 4.97 migration lengths
Fraction of atoms in window: 0.98786 (walks: 0.98788)
Fraction of fourth moment in window: 0.387
Exact window moments: M2 161.07 nm^2, M4 143589 nm^4
Plain inversion of cut profile: theta 2.171, length 5.957 nm
First run, windowed inversion: theta 0.9931, length 10.080 nm
Mean of repeats, windowed: theta 0.9994, length 10.002 nm
Windowed scatter: theta 1.20 %, length 0.96 %
Mobile return rate: 100.0 s^-1; rate times anneal time: 1.0e+06
Lifetime bias, relative: theta 1.0e-06, length -1.5e-06
Initial peak: 2.66e+17 cm^-3; assumed intrinsic density: 2.0e+18 cm^-3
Upper bound (local neutrality) on hole density over intrinsic density at initial peak: 1.069
Layer depth: 150 nm; fraction ending beyond surface plane: 1.2e-06
Background error of 5 % of floor: theta 0.9980, length 10.126 nm
Dose error of 2 %: theta 1.0387, length 9.903 nm
ALL CHECKS PASSED
```
